# The (001) Biaxial Modulus of a Diamond Crystal from Keating Forces: verification in Python

```python
# Result under test: the (001) biaxial modulus of a Keating diamond crystal,
#   M = 4 beta (3 alpha + beta) / [a0 (alpha + 3 beta)],
# and its vanishing when the bond-bending constant beta is zero.
# Keating energy, with bond length d = sqrt(3) a0 / 4:
#   sum over bonds  (3 alpha / 8 d^2) (r.r - d^2)^2
# + sum over angles (3 beta  / 8 d^2) (ri.rj + d^2/3)^2
# alpha, beta in eV/A^2; a0 in A; moduli in eV/A^3; film energy density M e^2,
# where e is the equal in-plane strain and the top face is free.
import itertools
import numpy as np
from scipy.constants import e as electron_charge
from scipy.optimize import brentq, least_squares

GPA = electron_charge * 1e30 / 1e9      # GPa per eV/A^3
PAIRS = list(itertools.combinations(range(4), 2))
STRAIN_AXES = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


class Crystal:
    """Periodic diamond crystal of n x n x n cubic cells, built atom by atom."""

    def __init__(self, a0, n=1):
        self.a0, self.d = a0, np.sqrt(3) * a0 / 4
        self.volume = (n * a0) ** 3
        fcc = [(0, 0, 0), (0, 2, 2), (2, 0, 2), (2, 2, 0)]
        sites = [tuple(4 * np.array(c) + np.array(f))
                 for c in itertools.product(range(n), repeat=3) for f in fcc]
        self.na = len(sites)
        index_b = {tuple((np.array(s) + 1) % (4 * n)): k
                   for k, s in enumerate(sites)}
        directions = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]])
        self.bonds0 = directions * a0 / 4
        self.end = np.array([[index_b[tuple((np.array(s) + v) % (4 * n))]
                              for v in directions] for s in sites])
        # the four bonds that meet at each atom of the second sublattice
        self.at_b = np.array([np.argwhere(self.end == k) for k in range(self.na)])
        assert self.at_b.shape == (self.na, 4, 2)
        self.nq = 6 + 6 * self.na

    def terms(self, q, alpha, beta):
        """Weighted Keating terms; the sum of their squares is the energy."""
        F = np.eye(3)
        for value, (i, j) in zip(q[:6], STRAIN_AXES):
            F[i, j] += value
            if i != j:
                F[j, i] += value
        u = q[6:].reshape(2, self.na, 3)
        r = (self.bonds0 @ F.T)[None] + u[1][self.end] - u[0][:, None, :]
        rb = r[self.at_b[:, :, 0], self.at_b[:, :, 1]]
        stretch = np.sum(r * r, axis=2).ravel() - self.d ** 2
        bend = np.concatenate([np.sum(v[:, i] * v[:, j], axis=1) + self.d ** 2 / 3
                               for v in (r, rb) for i, j in PAIRS])
        w = np.sqrt(3 / 8) / self.d
        return np.concatenate([w * np.sqrt(alpha) * stretch,
                               w * np.sqrt(beta) * bend])

    def jacobian(self, alpha, beta):
        """Central differences, exact here because the terms are quadratic."""
        step = 0.01
        J = np.empty((self.terms(np.zeros(self.nq), alpha, beta).size, self.nq))
        for k in range(self.nq):
            q = np.zeros(self.nq)
            q[k] = step
            J[:, k] = (self.terms(q, alpha, beta)
                       - self.terms(-q, alpha, beta)) / (2 * step)
        return J

    def relax(self, J, imposed, free_strains=()):
        """Least energy density for imposed unit strains, all atoms free."""
        drive = J[:, list(imposed)].sum(axis=1)
        free = list(free_strains) + list(range(6, self.nq))
        x = np.linalg.lstsq(J[:, free], -drive, rcond=1e-10)[0]
        rest = drive + J[:, free] @ x
        return rest @ rest / self.volume, x, rest


def modulus(alpha, beta, a0):
    return 4 * beta * (3 * alpha + beta) / (a0 * (alpha + 3 * beta))


# ---- example inputs: rough values in the regime of silicon ----
alpha, beta, a0 = 3.0, 0.85, 5.43
misfit, thickness = 0.01, 50.0          # strain; thickness in A
crystal = Crystal(a0)
FILM = dict(imposed=(0, 1), free_strains=(2, 3, 4))

# ---- elastic constants, modulus, relaxation and stress from the atoms ----
for al, be in [(alpha, beta), (1.0, 2.0), (5.0, 0.1), (2.0, 2.0)]:
    J = crystal.jacobian(al, be)
    w_one = crystal.relax(J, (0,))[0]
    w_two = crystal.relax(J, (0, 1))[0]
    c11_num, c12_num = 2 * w_one, w_two - 2 * w_one
    assert abs(c11_num - (al + 3 * be) / a0) < 1e-9
    assert abs(c12_num - (al - be) / a0) < 1e-9
    m_num, x, rest = crystal.relax(J, **FILM)
    assert abs(m_num - modulus(al, be, a0)) < 1e-9
    assert abs(x[0] + 2 * (al - be) / (al + 3 * be)) < 1e-8
    stress = 2 * J[:, :3].T @ rest / crystal.volume
    assert np.allclose(stress, [m_num, m_num, 0], atol=1e-8)
    # normal strains cause no relative shift of the atoms
    shifts = x[3:].reshape(-1, 3)
    assert np.max(np.abs(shifts - shifts.mean(axis=0))) < 1e-8

J = crystal.jacobian(alpha, beta)
c11 = 2 * crystal.relax(J, (0,))[0]
c12 = crystal.relax(J, (0, 1))[0] - c11
M, x, rest = crystal.relax(J, **FILM)
ezz_ratio = x[0]
n_bonds = 4 * crystal.na
stretch_share = np.sum(rest[:n_bonds] ** 2) / np.sum(rest ** 2)
trace = 2 + ezz_ratio
assert abs(stretch_share * M - alpha * trace ** 2 / (2 * a0)) < 1e-9
bend_sum = 2 * ezz_ratio ** 2 + (ezz_ratio - 2) ** 2
assert abs((1 - stretch_share) * M - beta * bend_sum / (2 * a0)) < 1e-9

# ---- cell-size convergence ----
large = Crystal(a0, 2)
M_large = large.relax(large.jacobian(alpha, beta), **FILM)[0]
cell_shift = abs(M_large - M)
assert cell_shift < 1e-8

# ---- no bending forces: film is floppy, bulk modulus survives ----
J0 = crystal.jacobian(alpha, 0.0)
M_zero = crystal.relax(J0, **FILM)[0]
bulk_zero = 2 * crystal.relax(J0, (0, 1, 2))[0] / 9
assert M_zero < 1e-12
assert abs(bulk_zero - alpha / a0) < 1e-9
scan = []
for ratio in (0.1, 0.01, 0.001):
    value = crystal.relax(crystal.jacobian(alpha, ratio * alpha), **FILM)[0]
    scan.append((ratio, value, value * a0 / (ratio * alpha)))
assert abs(scan[-1][2] - 12) < 0.05     # correction is of order beta/alpha
M_bend_only = crystal.relax(crystal.jacobian(0.0, beta), **FILM)[0]
assert abs(M_bend_only - 4 * beta / (3 * a0)) < 1e-9

# the stretch-free path at finite strain, and the angles it changes
for strain in (0.10, misfit):
    ezz_path = np.sqrt(3 - 2 * (1 + strain) ** 2) - 1
    q = np.zeros(crystal.nq)
    q[:3] = strain, strain, ezz_path
    assert np.max(np.abs(crystal.terms(q, alpha, 0.0))) < 1e-12
    assert np.max(np.abs(crystal.terms(q, alpha, beta))) > 1e-3
r = crystal.bonds0 * (1 + q[:3])
cosines = [r[i] @ r[j] / np.sqrt((r[i] @ r[i]) * (r[j] @ r[j])) for i, j in PAIRS]
angles = np.degrees(np.arccos(cosines))
angle_ideal = np.degrees(np.arccos(-1 / 3))

# ---- finite strain: full nonlinear relaxation of atoms and free strains ----
def film_terms(y):
    full = np.zeros(crystal.nq)
    full[:2] = misfit
    full[2:5] = y[:3]
    full[6:] = y[3:]
    return crystal.terms(full, alpha, beta)


start = 0.005 * np.random.default_rng(1).standard_normal(crystal.nq - 3)
fit = least_squares(film_terms, start, jac='3-point',
                    xtol=1e-13, ftol=1e-13, gtol=1e-13)
w_finite = np.sum(fit.fun ** 2) / crystal.volume
w_linear = M * misfit ** 2
assert abs(w_finite / (M * (misfit + misfit ** 2 / 2) ** 2) - 1) < 1e-6
finite_change = w_finite / w_linear - 1

# ---- size of neglected effects, from rough inputs ----
surface_stress = 0.05                   # eV/A^2
expansion_mismatch = 1e-6               # 1/K
softening_rate = 7e-5                   # fractional loss of modulus per K
heating = 600.0                         # K above room temperature
bulk_pressure_slope = 4.0               # dB/dP
line_factor = 0.5                       # dislocation energy factor, eV/A^3
film_force = M * misfit * thickness
surface_effect = surface_stress / film_force
thermal_effect = expansion_mismatch * heating / misfit
softening = softening_rate * heating
anharmonic = bulk_pressure_slope * trace * misfit
burgers = a0 / np.sqrt(2)


def line_energy(h):
    return line_factor * burgers ** 2 / (4 * np.pi) * (np.log(h / burgers) + 1)


h_crit = brentq(lambda h: M * misfit * burgers / 2 * h - line_energy(h),
                2 * burgers, 5000)


def array_energy(density, h):
    """Film energy per area with two crossed arrays of misfit dislocations."""
    return (M * (misfit - density * burgers / 2) ** 2 * h
            + 2 * density * line_energy(h))


for factor, sign in ((0.98, 1), (1.02, -1)):
    h = factor * h_crit
    assert sign * (array_energy(1e-7, h) - array_energy(0.0, h)) > 0
assert thickness < h_crit

# ---- printed numbers ----
print(f"alpha (rough input) = {alpha:.2f} eV/A^2")
print(f"beta (rough input) = {beta:.2f} eV/A^2")
print(f"lattice constant a0 (rough input) = {a0:.2f} A")
print(f"misfit strain = {100*misfit:.1f} %")
print(f"film thickness = {thickness/10:.1f} nm")
print(f"C11 = {c11:.4f} eV/A^3 = {c11*GPA:.1f} GPa")
print(f"C12 = {c12:.4f} eV/A^3")
print(f"C11 - C12 = {c11-c12:.4f} eV/A^3")
print(f"C11 + 2 C12 = {c11+2*c12:.4f} eV/A^3")
print(f"biaxial modulus M from atoms = {M:.4f} eV/A^3 = {M*GPA:.1f} GPa")
print(f"biaxial modulus M from formula = {modulus(alpha,beta,a0):.4f} eV/A^3")
print(f"shift of M, 8 to 64 atoms = {cell_shift:.1e} eV/A^3")
print(f"eps_zz / e = {ezz_ratio:.4f}")
print(f"eps_zz in the film = {100*ezz_ratio*misfit:.3f} %")
print(f"film stress = {M*misfit*GPA:.2f} GPa")
print(f"elastic energy per area = {w_linear*thickness:.5f} eV/A^2")
print(f"stretching share of energy = {100*stretch_share:.1f} %")
print(f"bending share of energy = {100*(1-stretch_share):.1f} %")
for ratio, value, reduced in scan:
    print(f"beta/alpha = {ratio:.3f}: M = {value:.5f} eV/A^3, "
          f"M a0/beta = {reduced:.3f}")
print(f"beta = 0: M below 1e-12 eV/A^3: {M_zero < 1e-12}")
print(f"beta = 0: bulk modulus = {bulk_zero:.4f} eV/A^3")
print(f"alpha = 0: M = {M_bend_only:.4f} eV/A^3")
print(f"stretch-free path at the misfit: eps_zz = {100*ezz_path:.3f} %")
print(f"ideal bond angle = {angle_ideal:.2f} deg")
print(f"smallest angle on that path = {angles.min():.2f} deg")
print(f"largest angle on that path = {angles.max():.2f} deg")
print(f"finite-strain change of Keating energy = {100*finite_change:.2f} %")
print(f"rough surface stress = {surface_stress:.2f} eV/A^2")
print(f"film force per width = {film_force:.3f} eV/A^2")
print(f"surface stress / film force = {100*surface_effect:.0f} %")
print(f"rough expansion mismatch = {expansion_mismatch:.0e} 1/K")
print(f"heating above room temperature = {heating:.0f} K")
print(f"thermal mismatch / misfit = {100*thermal_effect:.0f} %")
print(f"rough softening rate = {softening_rate:.0e} 1/K")
print(f"thermal softening of modulus = {100*softening:.0f} %")
print(f"rough dB/dP = {bulk_pressure_slope:.0f} (no unit)")
print(f"anharmonic softening scale = {100*anharmonic:.0f} %")
print(f"rough dislocation energy factor K = {line_factor:.1f} eV/A^3")
print(f"Burgers vector length b = {burgers:.2f} A")
print(f"estimated coherence-limit thickness = {h_crit/10:.0f} nm")
print("PASS")
```

It prints:

```
alpha (rough input) = 3.00 eV/A^2
beta (rough input) = 0.85 eV/A^2
lattice constant a0 (rough input) = 5.43 A
misfit strain = 1.0 %
film thickness = 5.0 nm
C11 = 1.0221 eV/A^3 = 163.8 GPa
C12 = 0.3959 eV/A^3
C11 - C12 = 0.6262 eV/A^3
C11 + 2 C12 = 1.8140 eV/A^3
biaxial modulus M from atoms = 1.1113 eV/A^3 = 178.0 GPa
biaxial modulus M from formula = 1.1113 eV/A^3
shift of M, 8 to 64 atoms = 0.0e+00 eV/A^3
eps_zz / e = -0.7748
eps_zz in the film = -0.775 %
film stress = 1.78 GPa
elastic energy per area = 0.00556 eV/A^2
stretching share of energy = 37.3 %
bending share of energy = 62.7 %
beta/alpha = 0.100: M = 0.52699 eV/A^3, M a0/beta = 9.538
beta/alpha = 0.010: M = 0.06458 eV/A^3, M a0/beta = 11.689
beta/alpha = 0.001: M = 0.00661 eV/A^3, M a0/beta = 11.968
beta = 0: M below 1e-12 eV/A^3: True
beta = 0: bulk modulus = 0.5525 eV/A^3
alpha = 0: M = 0.2087 eV/A^3
stretch-free path at the misfit: eps_zz = -2.031 %
ideal bond angle = 109.47 deg
smallest angle on that path = 108.66 deg
largest angle on that path = 111.11 deg
finite-strain change of Keating energy = 1.00 %
rough surface stress = 0.05 eV/A^2
film force per width = 0.556 eV/A^2
surface stress / film force = 9 %
rough expansion mismatch = 1e-06 1/K
heating above room temperature = 600 K
thermal mismatch / misfit = 6 %
rough softening rate = 7e-05 1/K
thermal softening of modulus = 4 %
rough dB/dP = 4 (no unit)
anharmonic softening scale = 5 %
rough dislocation energy factor K = 0.5 eV/A^3
Burgers vector length b = 3.84 A
estimated coherence-limit thickness = 12 nm
PASS
```
